\section*{Separating Hall resistance from contact misalignment by exchanging current and voltage pairs}

\section*{Two readings at one field}

\textbf{Q.} I have a thin square film with a contact on each edge. One voltage contact is off centre, so I read a transverse voltage even without a magnetic field. My magnet cannot be reversed. I am told to exchange the current leads with the voltage leads and measure again. Why should that help, when the contacts stay where they are?

\textbf{A.} Because misalignment and the Hall effect respond differently to the exchange. The resistance due to misalignment stays the same, while the Hall resistance changes sign. One needs both readings, since the second alone is as contaminated as the first.

Let the field $B$ point towards you along $+z$, and number the contacts clockwise: 1 left, 2 top, 3 right, 4 bottom. Define
\begin{equation}
R_{ij,kl}=\frac{V_k-V_l}{I},
\end{equation}
with current $I$ entering at $i$ and leaving at $j$. The two readings are $R_{13,24}$ and $R_{24,13}$. Form
\begin{equation}
H=\tfrac12\,(R_{13,24}-R_{24,13}),\qquad
M=\tfrac12\,(R_{13,24}+R_{24,13}).
\end{equation}
I claim that $H$ is the part of $R_{13,24}$ odd in $B$, and $M$ the even part, which contains the offset. Keep the lead order: reversing the polarity of one reading interchanges the roles of sum and difference.

\textbf{Q.} Where does the different symmetry come from?

\textbf{A.} From the local resistivity. In steady state the forces on an electron of charge $-e$ balance:
\begin{equation}
0=-e(\mathbf E+\mathbf v\times\mathbf B)-\frac{m\mathbf v}{\tau}.
\end{equation}
The sheet current density is $\mathbf J=-en_s\mathbf v$, so $\mathbf v=-\mathbf J/(en_s)$. Solving for $\mathbf E$,
\begin{equation}
\mathbf E=R_s\mathbf J+\rho_H\,\mathbf J\times\hat{\mathbf z},\quad
R_s=\frac{1}{en_s\mu},\quad \rho_H=\frac{B}{en_s},
\end{equation}
with $\mu=e\tau/m$. Since $\mathbf J\times\hat{\mathbf z}=(J_y,-J_x)$, this is $\mathbf E=\rho\mathbf J$ with
\begin{equation}
\rho=\begin{pmatrix}R_s&\rho_H\\-\rho_H&R_s\end{pmatrix},\qquad
\rho(B)^T=\rho(-B).
\label{eq:onsager}
\end{equation}
The last relation is Onsager's, in local form. The dissipative part is symmetric and even in $B$; the Hall part is antisymmetric and odd.

\section*{Why the local relation is more general}

\textbf{Q.} That used a single relaxation time. Does the relation survive complicated scattering?

\textbf{A.} It does if the scattering is microscopically reversible. I show this for elastic scattering on one energy shell; shells then add. For inelastic scattering I take Onsager's relation as an assumption.

Label states of equal weight by $a$, and let $\bar a$ be the state with reversed velocity, $\mathbf v_{\bar a}=-\mathbf v_a$. The field-induced change $g_a$ of occupation obeys $L(B)g\propto-\mathbf E\cdot\mathbf v$, where $L=\Omega(B)-C$. The current is $-e\sum_a\mathbf v_ag_a$, hence
\begin{equation}
\sigma_{ij}(B)=\kappa\,v_i^T L(B)^{-1}v_j,\qquad \kappa>0,
\end{equation}
with the inverse taken on deviations that conserve particle number.

The magnetic term $\Omega$ is proportional to $B$ times a derivative along the orbit. Integration by parts makes it antisymmetric, and shifting every state to its reverse leaves it unchanged. With $P$ the matrix exchanging $a$ and $\bar a$, therefore, $P\Omega(B)^TP=-\Omega(B)=\Omega(-B)$.

For collisions, let $W_{ab}$ be the rate from $b$ to $a$. Then $C_{ab}=W_{ab}-\delta_{ab}\Gamma_a$ with $\Gamma_a=\sum_cW_{ca}$. Reversibility says $W_{ab}=W_{\bar b\bar a}$. A uniform occupation must be stationary, so $\sum_cW_{ac}=\Gamma_a$. These give
\begin{equation}
\Gamma_{\bar a}=\sum_cW_{c\bar a}=\sum_cW_{a\bar c}=\Gamma_a,
\end{equation}
and so $PC^TP=C$. Altogether $PL(B)^TP=L(-B)$. Transposing the scalar $\sigma_{ij}$ and using $Pv_i=-v_i$ twice,
\begin{align}
\sigma_{ij}(B)&=\kappa\,v_j^T[L(B)^T]^{-1}v_i
=\kappa\,v_j^TP\,L(-B)^{-1}P\,v_i\nonumber\\
&=\kappa\,v_j^TL(-B)^{-1}v_i=\sigma_{ji}(-B).
\end{align}
Matrix inversion gives $\rho(B)^T=\rho(-B)$. The symmetric part of $\rho$ may now be anisotropic; from here on $\rho_H$ means $(\rho_{xy}-\rho_{yx})/2$.

\section*{From local law to terminals}

\textbf{Q.} My meter sees terminals, not a local tensor. How do you connect them?

\textbf{A.} Compare two flows in the same film. State $a$ drives $I$ from 1 to 3; state $b$ drives $I$ from 2 to 4. Using $\mathbf E_a=-\nabla\phi_a$ and $\nabla\cdot\mathbf J_b=0$,
\begin{equation}
\int\mathbf E_a\cdot\mathbf J_b\,dA
=-\int\nabla\cdot(\phi_a\mathbf J_b)\,dA
=-\oint\phi_a\,\mathbf J_b\cdot\mathbf n\,dl.
\end{equation}
No current crosses an insulating edge, and $\phi_a$ is constant on each contact. The outward current of $b$ is $-I$ at contact 2, $+I$ at contact 4, and zero in total at contacts 1 and 3. Thus
\begin{equation}
\int\mathbf E_a\cdot\mathbf J_b\,dA=I(V_2-V_4)_a=I^2R_{13,24}.
\label{eq:power}
\end{equation}
The same steps with $a$ and $b$ exchanged give $\int\mathbf E_b\cdot\mathbf J_a\,dA=I^2R_{24,13}$.

First put $a$ at $B$ and $b$ at $-B$. Then
\begin{equation}
\mathbf J_b\cdot\rho(B)\mathbf J_a=\mathbf J_a\cdot\rho(B)^T\mathbf J_b
=\mathbf J_a\cdot\rho(-B)\mathbf J_b=\mathbf J_a\cdot\mathbf E_b,
\end{equation}
so the two integrals are equal:
\begin{equation}
R_{13,24}(B)=R_{24,13}(-B).
\label{eq:rec}
\end{equation}
Replacing $B$ by $-B$ gives $R_{24,13}(B)=R_{13,24}(-B)$. Your exchanged reading at fixed field is the reading that the original wiring would give in the reversed field. Hence
\begin{equation}
H=\tfrac12[R_{13,24}(B)-R_{13,24}(-B)],
\end{equation}
and $M$ is the corresponding half-sum.

\textbf{Q.} I still do not see what happens to the offset physically at my one field.

\textbf{A.} Put both states at the same $B$ and subtract the two integrals:
\begin{align}
2I^2H&=\int\mathbf J_b\cdot(\rho-\rho^T)\mathbf J_a\,dA,\nonumber\\
H&=\frac1{I^2}\int\rho_H\,(J_{bx}J_{ay}-J_{by}J_{ax})\,dA.
\label{eq:overlap}
\end{align}
The symmetric resistivity has cancelled at every point. Ohmic voltage from misalignment is mutual: flow $a$ produces as much at the terminals of $b$ as $b$ produces at those of $a$. It therefore drops out of the difference. The Hall field is perpendicular to its own current, and interchanging the two currents reverses the sign of its contribution.

\textbf{Q.} But the misplaced contact also changes the flow pattern $\mathbf J_b$. Does $H$ still give the density?

\textbf{A.} For point contacts on the outer edge and uniform $\rho_H$, it does. Write $J_x=\partial_y\psi$, $J_y=-\partial_x\psi$. The bracket in (\ref{eq:overlap}) becomes
\begin{equation}
\partial_x\psi_b\,\partial_y\psi_a-\partial_y\psi_b\,\partial_x\psi_a
=\partial_x(\psi_b\partial_y\psi_a)-\partial_y(\psi_b\partial_x\psi_a),
\end{equation}
and Green's theorem turns its integral into the anticlockwise boundary integral $\oint\psi_b\,d\psi_a$. Along that path $d\psi/dl$ is the outward current density. Thus $\psi$ is constant on insulating edges, drops by $I$ at a source and rises by $I$ at a drain:
\begin{equation}
\oint\psi_b\,d\psi_a=I[\psi_b(3)-\psi_b(1)]=I^2.
\end{equation}
The last step holds because the anticlockwise path from 1 to 3 passes contact 4, where $b$ has its drain. So $H=\rho_H=B/(en_s)$, wherever the contacts sit, provided they keep the clockwise order 1, 2, 3, 4; the opposite order gives $H=-\rho_H$. If both contacts of one pair lie between those of the other, the path passes both or neither, the steps sum to zero, and $H=0$.

An insulating hole adds nothing: $\psi_a$ is constant around its edge. Uneven mobility does not matter either, because the argument never used $R_s$.

\section*{Numbers for a GaAs film}

\textbf{Q.} Can we try it with numbers like mine?

\textbf{A.} Take rough typical values for n-type GaAs at 300 K: density $10^{17}\,\mathrm{cm^{-3}}$, conducting thickness $1\,\mu\mathrm m$, mobility $4000\,\mathrm{cm^2/Vs}$. Let the side be 5 mm, the field 0.5 T and the current 0.1 mA. The top contact is shifted 0.5 mm towards contact 1. Then $n_s=10^{13}\,\mathrm{cm^{-2}}=10^{17}\,\mathrm{m^{-2}}$, and in SI units
\begin{align}
R_s&=\frac1{(1.6022\times10^{-19})(10^{17})(0.4)}=156.0\ \Omega,\nonumber\\
\rho_H&=\frac{0.5}{(1.6022\times10^{-19})(10^{17})}=31.21\ \Omega.
\end{align}
A finite-element solution with point contacts gives readings of $44.08\ \Omega$ and, after exchange, $-18.33\ \Omega$. Therefore
\begin{align}
H&=\tfrac12(44.08+18.33)=31.2\ \Omega,\nonumber\\
M&=\tfrac12(44.08-18.33)=12.9\ \Omega.
\end{align}
The first reading alone would suggest $n_s=7.08\times10^{12}\,\mathrm{cm^{-2}}$, which is 29\% below the input. The half-difference returns $1.00\times10^{13}\,\mathrm{cm^{-2}}$. With $R_s$ known separately, $\mu=H/(BR_s)=0.400\,\mathrm{m^2/Vs}$, or $4000\,\mathrm{cm^2/Vs}$.

\textbf{Q.} Is $12.9\ \Omega$ really what misalignment alone produces?

\textbf{A.} In a uniform film with point contacts, yes. The $z$ component of the curl of $\rho_H(J_y,-J_x)$ is $-\rho_H\nabla\cdot\mathbf J=0$, so the zero-field flow remains a solution. With $R_s$ independent of $B$, $M$ is then the zero-field resistance.

It can be found by mapping the square conformally to a half-plane. There a point source spreads over a half circle, so its field is $R_sI/(\pi r)$ and its potential $-(R_sI/\pi)\ln r$. Adding the source at $t_1$ and the drain at $t_3$ gives
\begin{equation}
M=\frac{R_s}{\pi}\ln\left|\frac{(t_2-t_3)(t_4-t_1)}{(t_2-t_1)(t_4-t_3)}\right|.
\end{equation}
For side $\ell$ and origin at the lower left corner, the map is $t=\mathrm{sn}(z|m)$ with $z=K(m)[2x/\ell-1+2iy/\ell]$ and $K(1-m)=2K(m)$. It gives $12.87\ \Omega$, in agreement with the finite-element half-sum. The sign is positive because contact 2 has moved towards the source.

\textbf{Q.} And if my film is not uniform?

\textbf{A.} It depends on what varies. Keep $\rho_H$ uniform, multiply $R_s$ by $1+0.5\sin(5x+1)\cos4y+0.4x$ ($x,y$ in units of the side), and cut out a central square hole of one fifth the side. The half-sum rises to about $51\ \Omega$, while the half-difference stays at $31.2\ \Omega$.

Uneven density is different, because (\ref{eq:overlap}) then averages $1/n_s$ with the flow overlap as weight. Let the density fall from the centre as $1-0.2[(2x-1)^2+(2y-1)^2]$ at constant mobility. Then $H=34.6\ \Omega$, both from (\ref{eq:overlap}) and from actual field reversal. The inferred density is 0.902 of the central value, against an area mean of 0.867. An unweighted mean of $1/n_s$ would give a density no higher than the area mean, so the weight here favours the denser region.

\section*{Where the method stops}

\textbf{Q.} When does the reciprocity itself fail?

\textbf{A.} When something besides $B$ breaks time reversal and is not reversed with it, such as a fixed magnetization. I tested this with directions $\alpha,\beta$ on a ring and relative scattering rate
\begin{equation}
W(\alpha,\beta)=1+\tfrac14\sin(\alpha+\beta)
+\tfrac14(\sin\alpha\cos2\beta-\cos2\alpha\sin\beta),
\end{equation}
which is reversible although not symmetric. With $\mu B=0.2$ and the $R_s$ above as resistance scale, $R_{13,24}(B)$ and $R_{24,13}(-B)$ are both $65.9\ \Omega$, while $R_{24,13}(B)$ is only $3.5\ \Omega$, a small difference of larger terms.

Adding $0.2\sin(\alpha-\beta)$, a skew scattering tied to the magnetization, breaks (\ref{eq:rec}). Reversing the magnetization along with $B$ restores it. Equation (\ref{eq:overlap}) never needed Onsager's relation, so the exchange still extracts the whole antisymmetric response, $46.8\ \Omega$. Reversing $B$ alone gives $31.2\ \Omega$, because the anomalous Hall part does not change sign. In a magnetized film the two procedures answer different questions.

\textbf{Q.} My film is not magnetic. What would still spoil the density?

\textbf{A.} Contact size and the scattering law, to begin with. Contacts 0.5 mm wide on all four edges let current pass through the metal of the voltage contacts, so the boundary sum no longer consists of clean steps. $H$ falls by 10 to 11\%, and the inferred density is about 12\% too high. The exchange cannot cure this, because the reduced signal is still odd in $B$.

Real GaAs also has an energy-dependent scattering time, which multiplies $\rho_H$ by a Hall factor. With Fermi statistics and a rough mass of $0.067\,m_e$, the factor at this field ($\mu B=0.2$, with $\mu$ the drift mobility) is 1.14 for an acoustic-phonon law and 1.71 for an ionized-impurity law; the weak-field limits are larger, 1.16 and 1.87. Taking $B/(eH)$ as the density would make it 12\% or 42\% too low. These are illustrative laws, not a bracket for GaAs at 300 K, where polar optical phonons matter. The same laws raise $R_s$ by about 1\% and 5\% at this field; being even in $B$, that change enters $M$. A surface barrier of roughly 0.7 V depletes about 100 nm, so the grown layer must be thicker than the conducting $1\,\mu\mathrm m$.

\textbf{Q.} And stray thermal voltages?

\textbf{A.} The exchange does not remove them. A difference of 0.1 K between voltage contacts gives about $30\,\mu\mathrm V$ for the phonon law, 1\% of the 3.12 mV Hall voltage. If $V(I)=IR+V_0$, then
\begin{equation}
\frac{V(I)-V(-I)}{2I}=\frac{(IR+V_0)-(-IR+V_0)}{2I}=R.
\end{equation}
So reverse the current in each wiring before forming $H$. This also removes thermoelectric voltages from Joule heating, which are even in $I$, but not the change of resistance that heating causes. Temperature differences proportional to $I$, as from Peltier heat, also survive the reversal; the local law used here assumes a uniform temperature and so leaves them out, and I have not sized them.

Linearity is safe on average here: the mean field at a 0.5 mm contact is about 0.3 V/cm, and the drift speed there is about $3\times10^{-5}$ of the thermal speed. The field is higher at the ends of a contact, so a check that $R$ does not depend on $I$ is still worthwhile. The remaining values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
density 1.0e+17 cm^-3, thickness 1.0 um
mobility 4000 cm2/Vs, field 0.50 T
side 5.0 mm, current 0.10 mA
temperature 300 K, mobility*field 0.200
top contact shift -0.50 mm
sheet density 1.000e+13 cm^-2
sheet resistance 156.04 ohm
B/(e n_s) 31.208 ohm
reading R_13,24 44.077 ohm
reading R_24,13 -18.332 ohm
half-difference 31.205 ohm
half-sum 12.872 ohm
offset from half-plane map 12.873 ohm
density from R_13,24 alone 7.080e+12 cm^-2
density after swap 1.000e+13 cm^-2
mobility after swap 4000 cm2/Vs
patchy film with hole: half-difference 31.211 ohm
patchy film with hole: half-sum 50.547 ohm
graded film: overlap integral 34.599 ohm
graded film: field-reversal odd part 34.599 ohm
graded film: area-mean density / centre 0.867
graded film: Hall density / centre 0.902
kinetic sigma_xy(+B) -0.0723 (zero-field unit)
kinetic sigma_yx(+B) 0.3131 (same unit)
kinetic sigma_yx(-B) -0.0723 (same unit)
kinetic film R_13,24(+B) 65.905 ohm
kinetic film R_24,13(+B) 3.510 ohm
kinetic film R_24,13(-B) 65.905 ohm
magnetized film: swap half-difference 46.796 ohm
magnetized film: B-reversal odd part 31.198 ohm
finite contact width 0.50 mm
Hall loss, coarse mesh 11.5 %
Hall loss, fine mesh 11.0 %
Fermi level above band edge -1.39 kT
Hall factor, acoustic-phonon law 1.139
Hall factor, ionized-impurity law 1.713
magnetoresistance, phonon law 0.95 %
magnetoresistance, impurity law 4.80 %
surface barrier 0.7 V, depletion 100 nm
Hall voltage 3.120 mV
Seebeck size, phonon law 302 uV/K
thermal voltage at 0.1 K: 30.2 uV
mean field at finite contact 0.312 V/cm
drift/thermal speed there 2.8e-05
\end{verbatim}
